# Why Channelled Ions Sputter Less: Shadowing Along Open Crystal Axes: test program

```python
# RESULT UNDER TEST: in an aligned crystal the first atom of a row deflects
# ions away from later atoms, reducing near-surface recoil energy relative to
# the same layers without lateral registry. Straight rays give no reduction.
# b: impact parameter; r: distance from the row at its next atom; T: recoil
# energy; S: integral of T over impact area; R: shadow radius; u: rms thermal
# displacement per component; L: depth scale of the sputtering weight.
# Energies are in eV and lengths in angstrom. The simulation uses binary
# collisions and estimates relative recoil energy, not an absolute yield.
# Surface sums stop after 20 layers, so the ratios for the longer L are not
# converged in depth. Tilted runs use one azimuth, on which their ratios
# depend strongly.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.ndimage import map_coordinates
from scipy.special import k1

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
z_ion, z_atom = 31, 29
m_ion, m_atom = 69.7, 63.5
beam_energy = 30000.0
lattice = 3.61
debye_temperature = 315.0
coulomb = z_ion * z_atom * hartree * bohr
screen_length = 0.8854 * bohr / (z_ion**0.23 + z_atom**0.23)
coefs = np.array([0.18175, 0.50986, 0.28022, 0.02817])
kappas = np.array([3.19980, 0.94229, 0.40290, 0.20162]) / screen_length
mass_ratio = m_ion / m_atom
gamma = 4 * m_ion * m_atom / (m_ion + m_atom)**2
cm_factor = m_atom / (m_ion + m_atom)
cell = np.array([lattice, lattice / np.sqrt(2)])
cell_area = cell.prod()
row_step = lattice / np.sqrt(2)
layer_step = row_step / 2
cutoff = row_step / 2
n_layers = 20
depths = layer_step * np.arange(n_layers)


def potential(r, screened=True):
    factor = 1.0
    if screened:
        factor = sum(c * np.exp(-k * r) for c, k in zip(coefs, kappas))
    return coulomb * factor / r


nodes, weights = np.polynomial.legendre.leggauss(48)
phi_nodes = (nodes + 1) * np.pi / 4
phi_weights = weights * np.pi / 4


def cm_angle(b, energy_cm, screened=True):
    """Scattering angle from the classical radial integral."""
    b, energy_cm = np.broadcast_arrays(
        np.asarray(b, float), np.asarray(energy_cm, float))
    low = b.copy()
    high = b + coulomb / energy_cm
    for _ in range(65):
        middle = (low + high) / 2
        radial = (1 - potential(middle, screened) / energy_cm
                  - (b / middle)**2)
        low = np.where(radial < 0, middle, low)
        high = np.where(radial < 0, high, middle)
    closest = high[..., None]
    u = np.sin(phi_nodes)
    radial = (1 - potential(closest / u, screened) / energy_cm[..., None]
              - (b[..., None] * u / closest)**2)
    integral = np.sum(phi_weights * np.cos(phi_nodes)
                      / np.sqrt(np.maximum(radial, 1e-16)), axis=-1)
    return np.pi - 2 * b / high * integral


def impulse_angle(b, energy):
    """Small laboratory deflection from the transverse impulse."""
    return coulomb / energy * sum(
        c * k * k1(k * b) for c, k in zip(coefs, kappas))


def thermal_rms(temperature):
    """Debye rms displacement along one Cartesian direction."""
    ratio = debye_temperature / temperature
    integral = quad(lambda x: x / np.expm1(x) if x else 1.0, 0, ratio)[0]
    mass = m_atom * const.atomic_mass
    square = (3 * const.hbar**2 / (mass * const.k * debye_temperature)
              * (integral / ratio**2 + 0.25))
    return np.sqrt(square) / const.angstrom


# Radial integral against Rutherford scattering.
test_b = np.array([0.1, 0.4, 1.0])
test_cm = beam_energy * cm_factor
rutherford = 2 * np.arctan(coulomb / (2 * test_cm * test_b))
assert np.allclose(cm_angle(test_b, test_cm, False), rutherford, atol=1e-6)

# Bessel deflection against exact scattering at high energy.
fast = 1.0e6
fast_cm = cm_angle(np.array([0.6, 0.8]), fast * cm_factor)
fast_lab = np.arctan2(np.sin(fast_cm), np.cos(fast_cm) + mass_ratio)
assert np.allclose(fast_lab, impulse_angle(np.array([0.6, 0.8]), fast),
                   rtol=0.02)

# Recoil energy and stopping integral against the published universal fit.
b_grid = np.linspace(0, 4, 801)
angle_grid = cm_angle(b_grid, beam_energy * cm_factor)
recoil_grid = gamma * beam_energy * np.sin(angle_grid / 2)**2
assert np.all(np.diff(recoil_grid) < 1e-4)
stopping = trapezoid(2 * np.pi * b_grid * recoil_grid, b_grid)
reduced = screen_length * beam_energy * cm_factor / coulomb
fit = np.log(1 + 1.1383 * reduced) / (
    2 * (reduced + 0.01321 * reduced**0.21226 + 0.19593 * reduced**0.5))
fit_stopping = np.pi * screen_length**2 * gamma * beam_energy / reduced * fit
assert abs(stopping / fit_stopping - 1) < 0.08
near_b = np.linspace(0, cutoff, 600)
near_recoil = np.interp(near_b, b_grid, recoil_grid)
near_stopping = trapezoid(2 * np.pi * near_b * near_recoil, near_b)
distant_fraction = 1 - near_stopping / stopping

# Shadow radius: impulse formula, exact angles and Coulomb limit.
# The search leaves out nearly head-on ions, a tiny part of the beam that can
# arrive inside this radius when exact angles are used.
search_b = np.linspace(0.3, 3, 5401)
shadow_curve = search_b + row_step * impulse_angle(search_b, beam_energy)
shadow_radius = shadow_curve.min()
shadow_b = search_b[shadow_curve.argmin()]
exact_cm = cm_angle(search_b, beam_energy * cm_factor)
exact_lab = np.arctan2(np.sin(exact_cm), np.cos(exact_cm) + mass_ratio)
exact_radius = (search_b + row_step * np.tan(exact_lab)).min()
assert abs(exact_radius / shadow_radius - 1) < 0.10
coulomb_radius = 2 * np.sqrt(coulomb * row_step / beam_energy)
coulomb_curve = search_b + row_step * coulomb / (beam_energy * search_b)
assert abs(coulomb_curve.min() / coulomb_radius - 1) < 1e-5

# Coulomb hitting probability: direct thermal overlap against Bessel formula.
hit_examples = []
for q in (0.1, 1.0, 4.0):
    radius = np.sqrt(4 * q)  # lengths measured in thermal widths
    direct = quad(lambda b: b * np.exp(-(b + radius**2 / (4 * b))**2 / 2),
                  0, 12, epsabs=1e-12, limit=200)[0]
    formula = q * np.exp(-q) * k1(q)
    assert abs(direct - formula) < 1e-7
    hit_examples.append((q, formula))

u_room, u_hot = thermal_rms(300), thermal_rms(600)


def screened_hit(u):
    sigma = np.sqrt(2) * u
    b = np.linspace(0.001, 4, 16000)
    r = b + row_step * impulse_angle(b, beam_energy)
    return trapezoid(b / sigma**2 * np.exp(-r**2 / (2 * sigma**2)), b)


hit_room, hit_hot = screened_hit(u_room), screened_hit(u_hot)
assert 0 <= hit_room < hit_hot < 1

# Mean energy given to a second atom displaced sideways from the first.
ring_step = 0.005
ring_b = np.arange(ring_step / 2, 3.6, ring_step)
ring_r = ring_b + row_step * impulse_angle(ring_b, beam_energy)
ring_phi = (np.arange(200) + 0.5) * np.pi / 200
offsets = np.linspace(0, 2.4, 61)
second_energy = []
for offset in offsets:
    distance = np.sqrt(np.maximum(
        ring_r[:, None]**2 + offset**2
        - 2 * ring_r[:, None] * offset * np.cos(ring_phi), 0))
    transfer = np.interp(distance, b_grid, recoil_grid, right=0)
    second_energy.append(np.sum(
        2 * np.pi * ring_b * transfer.mean(axis=1)) * ring_step / stopping)
second_energy = np.array(second_energy)
assert second_energy[0] < 0.5
assert second_energy.max() > 1.1
assert abs(second_energy[-1] - 1) < 0.03


def thermal_second(sigma):
    weight = offsets * np.exp(-offsets**2 / (2 * sigma**2))
    return trapezoid(weight * second_energy, offsets) / trapezoid(
        weight, offsets)


for sigma in (0.08, np.sqrt(2) * u_room, 0.3, 0.6):
    assert thermal_second(sigma) < 1

# Scattering table for the layer-by-layer simulation.
minimum_energy = 100.0
log_energies = np.linspace(np.log(minimum_energy), np.log(beam_energy), 40)
table_b = np.linspace(0, cutoff, 257)
angle_table = cm_angle(table_b[None, :],
                       np.exp(log_energies)[:, None] * cm_factor)


def bombard(energy, tilt=0.0, disorder=0.0, u=u_room, steer=True, seed=1):
    """Return mean recoil energy and frequency of recoils above 100 eV."""
    rng = np.random.default_rng(seed)
    side = 220
    count = side**2
    ix, iy = np.divmod(np.arange(count), side)
    position = np.zeros((count, 3))
    position[:, 0] = cell[0] * (ix + rng.random(count)) / side
    position[:, 1] = cell[1] * (iy + rng.random(count)) / side
    polar, azimuth = np.radians(tilt), np.radians(20)
    direction = np.tile([np.sin(polar) * np.cos(azimuth),
                         np.sin(polar) * np.sin(azimuth),
                         np.cos(polar)], (count, 1))
    energies = np.full(count, energy)
    alive = np.ones(count, bool)
    mean_energy, frequency = [], []
    for layer, depth in enumerate(depths):
        travel = (depth - position[:, 2]) / direction[:, 2]
        position += direction * travel[:, None]
        displaced = rng.random(count) < disorder
        site = np.where(displaced[:, None], rng.random((count, 2)) * cell,
                        (layer % 2) * cell / 2)
        relative = np.zeros((count, 3))
        relative[:, :2] = site - position[:, :2]
        relative[:, :2] -= cell * np.round(relative[:, :2] / cell)
        relative += u * rng.standard_normal((count, 3))
        along = np.sum(relative * direction, axis=1)
        sideways = relative - along[:, None] * direction
        b = np.sqrt(np.sum(sideways**2, axis=1))
        hit = alive & (b < cutoff)
        energy_index = ((np.log(energies) - log_energies[0])
                        / (log_energies[1] - log_energies[0]))
        angle = map_coordinates(angle_table,
                                [energy_index, b / table_b[1]],
                                order=1, mode="nearest")
        angle = np.where(hit, angle, 0)
        transfer = gamma * energies * np.sin(angle / 2)**2
        mean_energy.append(transfer.mean())
        frequency.append(np.mean(transfer > 100))
        if steer:
            lab = np.arctan2(np.sin(angle), np.cos(angle) + mass_ratio)
            position += np.where(hit, along, 0)[:, None] * direction
            direction = (np.cos(lab)[:, None] * direction
                         - (np.sin(lab) / np.maximum(b, 1e-12))[:, None]
                         * sideways)
            energies = energies - transfer
            alive &= (direction[:, 2] > 0.1) & (energies > minimum_energy)
            direction[~alive] = [0, 0, 1]
            energies[~alive] = minimum_energy
    return np.array(mean_energy), np.array(frequency)


def surface_sum(profile, length=10.0):
    return np.sum(profile * np.exp(-depths / length))


aligned_runs = [bombard(beam_energy, seed=s) for s in (1, 2, 3)]
random_runs = [bombard(beam_energy, disorder=1, seed=s) for s in (4, 5, 6)]
aligned = np.mean([run[0] for run in aligned_runs], axis=0)
random = np.mean([run[0] for run in random_runs], axis=0)
aligned_count = np.mean([run[1] for run in aligned_runs], axis=0)
random_count = np.mean([run[1] for run in random_runs], axis=0)
layer_ratio = aligned / random
ratios = {length: surface_sum(aligned, length) / surface_sum(random, length)
          for length in (5.0, 10.0, 20.0)}
main_ratio = ratios[10.0]
count_ratio = surface_sum(aligned_count) / surface_sum(random_count)
a_sums = np.array([surface_sum(run[0]) for run in aligned_runs])
r_sums = np.array([surface_sum(run[0]) for run in random_runs])
ratio_error = main_ratio * np.sqrt(
    (a_sums.std(ddof=1) / a_sums.mean())**2 / 3
    + (r_sums.std(ddof=1) / r_sums.mean())**2 / 3)
expected_layer = near_stopping / cell_area
# Tolerances below allow for sampling noise from rare hard collisions.
assert abs(aligned[0] / expected_layer - 1) < 0.08
assert layer_ratio[2:4].mean() < 0.6
assert all(value < 0.9 for value in ratios.values())
assert count_ratio < 0.9

# Control: rows remain aligned, but ions neither deflect nor lose energy.
straight = bombard(beam_energy, steer=False, seed=7)[0]
straight_ratio = straight.mean() / expected_layer
assert abs(straight_ratio - 1) < 0.06

hot_ratio = surface_sum(bombard(beam_energy, u=u_hot, seed=8)[0]) \
    / surface_sum(random)
assert abs(hot_ratio - main_ratio) < 0.1
damaged_ratio = surface_sum(
    bombard(beam_energy, disorder=0.2, seed=9)[0]) / surface_sum(random)
assert main_ratio < damaged_ratio < 1

low_energy = 3000.0
low_ratio = surface_sum(bombard(low_energy, seed=10)[0]) / surface_sum(
    bombard(low_energy, disorder=1, seed=11)[0])
assert low_ratio > main_ratio
tilt_ratios = []
for tilt in (8.0, 16.0, 24.0):
    ordered = bombard(beam_energy, tilt=tilt, seed=12)[0]
    shuffled = bombard(beam_energy, tilt=tilt, disorder=1, seed=13)[0]
    tilt_ratios.append((tilt, surface_sum(ordered) / surface_sum(shuffled)))
assert max(value for _, value in tilt_ratios) > main_ratio + 0.1

# Lindhard-Scharff estimate of the omitted electronic energy loss.
speed = np.sqrt(2 * beam_energy / hartree
                / (m_ion * const.atomic_mass / const.m_e))
electronic = (8 * np.pi * hartree * bohr**2 * speed
              * z_ion**(7 / 6) * z_atom
              / (z_ion**(2 / 3) + z_atom**(2 / 3))**1.5)
electronic_loss = electronic * 4 / lattice**3 * 10
assert electronic_loss / beam_energy < 0.05

print(f"Ga ion energy: {beam_energy:.0f} eV")
print(f"Ga and Cu masses (rough): {m_ion:.1f}, {m_atom:.1f} u")
print(f"Cu lattice constant (rough): {lattice:.2f} angstrom")
print(f"Cu Debye temperature (rough): {debye_temperature:.0f} K")
print(f"[110] row repeat: {row_step:.3f} angstrom")
print(f"Layer spacing: {layer_step:.3f} angstrom")
print(f"Area per atom in one layer: {cell_area:.3f} angstrom^2")
print(f"Screening length: {screen_length:.4f} angstrom")
print(f"Thermal rms per component, 300 K: {u_room:.4f} angstrom")
print(f"Thermal rms per component, 600 K: {u_hot:.4f} angstrom")
print(f"Shadow radius, impulse formula: {shadow_radius:.3f} angstrom")
print(f"Same shadow radius: {shadow_radius / 10:.4f} nm")
print(f"Impact parameter at shadow edge: {shadow_b:.3f} angstrom")
print(f"Shadow radius, exact angles: {exact_radius:.3f} angstrom")
print(f"Unscreened Coulomb radius: {coulomb_radius:.3f} angstrom")
for q, value in hit_examples:
    print(f"Coulomb hit probability / random, q={q:.1f}: {value:.4f}")
print(f"Screened small-angle hit probability / random, 300 K: {hit_room:.2e}")
print(f"Screened small-angle hit probability / random, 600 K: {hit_hot:.2e}")
print(f"Stopping integral S: {stopping:.0f} eV angstrom^2")
print(f"Universal-fit stopping: {fit_stopping:.0f} eV angstrom^2")
print(f"Expected first-layer recoil energy: {expected_layer:.1f} eV/ion")
print(f"Simulated first-layer recoil energy: {aligned[0]:.1f} eV/ion")
print(f"Small-angle second-atom energy / random, static: {second_energy[0]:.4f}")
print(f"Small-angle second-atom energy / random, 300 K: "
      f"{thermal_second(np.sqrt(2) * u_room):.4f}")
print(f"Peak second-atom energy / random: {second_energy.max():.3f}")
print(f"Sideways offset at that peak: "
      f"{offsets[second_energy.argmax()]:.2f} angstrom")
for index in range(8):
    print(f"Layer {index + 1} energy, aligned/random: "
          f"{layer_ratio[index]:.3f}")
for length, value in ratios.items():
    print(f"Surface energy ratio, L={length:.0f} angstrom: {value:.3f}")
print(f"Standard error at L=10 angstrom: {ratio_error:.3f}")
print(f"Ratio for recoils above 100 eV, L=10 angstrom: {count_ratio:.3f}")
print(f"Straight-ray energy ratio, mean of layers: {straight_ratio:.3f}")
print(f"Surface energy ratio at 600 K: {hot_ratio:.3f}")
print(f"Surface energy ratio with 20% disorder: {damaged_ratio:.3f}")
print(f"Surface energy ratio at {low_energy:.0f} eV: {low_ratio:.3f}")
for tilt, value in tilt_ratios:
    print(f"Surface energy ratio at {tilt:.0f} degree tilt: {value:.3f}")
print(f"Omitted electronic loss in 10 angstrom: {electronic_loss:.0f} eV")
print(f"Electronic loss / beam energy: {electronic_loss/beam_energy:.4f}")
print(f"Stopping omitted beyond cutoff: {100 * distant_fraction:.2f} %")
print("checks complete")
```

Output:

```
Ga ion energy: 30000 eV
Ga and Cu masses (rough): 69.7, 63.5 u
Cu lattice constant (rough): 3.61 angstrom
Cu Debye temperature (rough): 315 K
[110] row repeat: 2.553 angstrom
Layer spacing: 1.276 angstrom
Area per atom in one layer: 9.215 angstrom^2
Screening length: 0.1072 angstrom
Thermal rms per component, 300 K: 0.0845 angstrom
Thermal rms per component, 600 K: 0.1182 angstrom
Shadow radius, impulse formula: 0.755 angstrom
Same shadow radius: 0.0755 nm
Impact parameter at shadow edge: 0.560 angstrom
Shadow radius, exact angles: 0.733 angstrom
Unscreened Coulomb radius: 2.099 angstrom
Coulomb hit probability / random, q=0.1: 0.8916
Coulomb hit probability / random, q=1.0: 0.2214
Coulomb hit probability / random, q=4.0: 0.0009
Screened small-angle hit probability / random, 300 K: 1.17e-08
Screened small-angle hit probability / random, 600 K: 1.48e-04
Stopping integral S: 2972 eV angstrom^2
Universal-fit stopping: 2969 eV angstrom^2
Expected first-layer recoil energy: 322.5 eV/ion
Simulated first-layer recoil energy: 324.5 eV/ion
Small-angle second-atom energy / random, static: 0.0146
Small-angle second-atom energy / random, 300 K: 0.0227
Peak second-atom energy / random: 1.359
Sideways offset at that peak: 0.88 angstrom
Layer 1 energy, aligned/random: 1.019
Layer 2 energy, aligned/random: 0.995
Layer 3 energy, aligned/random: 0.041
Layer 4 energy, aligned/random: 0.082
Layer 5 energy, aligned/random: 0.080
Layer 6 energy, aligned/random: 0.109
Layer 7 energy, aligned/random: 0.131
Layer 8 energy, aligned/random: 0.135
Surface energy ratio, L=5 angstrom: 0.462
Surface energy ratio, L=10 angstrom: 0.336
Surface energy ratio, L=20 angstrom: 0.279
Standard error at L=10 angstrom: 0.004
Ratio for recoils above 100 eV, L=10 angstrom: 0.370
Straight-ray energy ratio, mean of layers: 0.999
Surface energy ratio at 600 K: 0.347
Surface energy ratio with 20% disorder: 0.539
Surface energy ratio at 3000 eV: 0.550
Surface energy ratio at 8 degree tilt: 0.452
Surface energy ratio at 16 degree tilt: 0.986
Surface energy ratio at 24 degree tilt: 1.227
Omitted electronic loss in 10 angstrom: 403 eV
Electronic loss / beam energy: 0.0134
Stopping omitted beyond cutoff: 0.00 %
checks complete
```
